# Does a three-ligand precursor need its full rotational circle?: a program that tests the result

```python
"""Room needed by a precursor with three mutually touching ligand disks.

Result under test (disk radius r): the circle swept by rotation has radius
R = r(1+2/sqrt(3)) and area (7+4 sqrt(3))/9 = 1.548 times the summed disk area.
A rigid layer needs only 6 sqrt(3) r^2 per molecule; independent rotation
needs 2 sqrt(3) R^2; rotation in unison needs 8 sqrt(3) r^2.
Geometry is computed with r = 1 and converted to nm for the example.
Random adsorption is irreversible: molecules land, stick and never move.
"""
import numpy as np
from scipy.spatial import cKDTree
from scipy.constants import k as boltzmann, e as charge

ROOT3 = np.sqrt(3.0)
ARM = 2 / ROOT3                      # molecule centre to ligand centre
LOBE_ANGLES = np.radians([90.0, 210.0, 330.0])


def trimer(turn=0.0, spacing=2.0):
    """Ligand centres of one molecule, turned by an angle in radians."""
    a = LOBE_ANGLES + turn
    return spacing / ROOT3 * np.column_stack([np.cos(a), np.sin(a)])


def contact_distance(angle_a, angle_b):
    """Outermost contact distance of two trimers with centres on the x axis.
    Each angle is the direction of one ligand of that molecule."""
    best = np.full(np.broadcast(angle_a, angle_b).shape, -np.inf)
    for i in range(3):
        for j in range(3):
            a = angle_a + i * 2 * np.pi / 3
            b = angle_b + j * 2 * np.pi / 3
            dx = ARM * (np.cos(a) - np.cos(b))
            dy = ARM * (np.sin(a) - np.sin(b))
            reach = dx + np.sqrt(np.maximum(4 - dy**2, 0))
            best = np.maximum(best, np.where(np.abs(dy) <= 2, reach, -np.inf))
    return best


def smallest_lattice_cell(spacing):
    """Search one-orientation lattices for the least area per molecule."""
    p = trimer(spacing=spacing)
    diffs = (p[:, None] - p[None]).reshape(-1, 2)

    def boundary(angle):
        u = np.stack([np.cos(angle), np.sin(angle)], axis=-1)
        along = u @ diffs.T
        across = u[..., :1] * diffs[:, 1] - u[..., 1:] * diffs[:, 0]
        radius = (along + np.sqrt(np.maximum(4 - across**2, 0))).max(-1)
        return radius[..., None] * u

    first, offset = np.meshgrid(np.arange(60), np.arange(1, 180), indexing="ij")
    t1 = boundary(np.radians(first.ravel()))
    t2 = boundary(np.radians((first + offset).ravel()))
    allowed = np.ones(len(t1), dtype=bool)
    for m in range(-2, 3):
        for n in range(-2, 3):
            if m == 0 and n == 0:
                continue
            v = m * t1 + n * t2
            gap = np.linalg.norm(v[:, None] - diffs[None], axis=-1).min(1)
            allowed &= gap >= 2 - 1e-9
    area = np.abs(t1[:, 0] * t2[:, 1] - t1[:, 1] * t2[:, 0])
    return area[allowed].min()


def adsorb(rng, side, attempts, lobes, arm, radius, sites=None):
    """Random irreversible adsorption in a periodic box; returns disk centres."""
    placed = np.empty((0, 2))
    done, batch = 0, 500
    while done < attempts:
        m = min(batch, attempts - done)
        if sites is None:
            pos = rng.random((m, 2)) * side
        else:
            pos = sites[rng.integers(len(sites), size=m)]
        ang = rng.random(m)[:, None] * 2 * np.pi
        ang = ang + np.arange(lobes) * 2 * np.pi / lobes
        disks = pos[:, None] + arm * np.stack([np.cos(ang), np.sin(ang)], -1)
        disks %= side
        alive = np.arange(m)
        if len(placed):
            tree = cKDTree(placed, boxsize=side)
            for q in range(lobes):
                if len(alive) == 0:
                    break
                dist, _ = tree.query(disks[alive, q],
                                     distance_upper_bound=2 * radius)
                alive = alive[np.isinf(dist)]
        fresh = np.empty((0, 2))
        for i in alive:
            if len(fresh):
                d = disks[i][:, None] - fresh[None]
                d -= side * np.round(d / side)
                if (d**2).sum(-1).min() < 4 * radius**2:
                    continue
            fresh = np.vstack([fresh, disks[i]])
        placed = np.vstack([placed, fresh])
        done += m
        batch = min(2 * batch, 40000)
    return placed


# Swept circle: search over turning axes for the least swept radius
axis = np.linspace(-1, 1, 201)
gx, gy = np.meshgrid(axis, axis)
swept = np.max([np.hypot(gx - x, gy - y) for x, y in trimer()], axis=0) + 1
R = swept.min()
assert abs(R - (1 + 2 / ROOT3)) < 1e-9
circle_ratio = R**2 / 3
assert abs(circle_ratio - (7 + 4 * ROOT3) / 9) < 1e-9

# Rigid layer: lattice search, then point counting in the proposed cell
rigid = smallest_lattice_cell(2.0)
assert abs(rigid - 6 * ROOT3) < 1e-6
a1, a2 = np.array([2.0, 0.0]), np.array([1.0, ROOT3])
t1, t2 = a1 + a2, 2 * a1 - a2
f = (np.arange(300) + 0.5) / 300
fu, fv = np.meshgrid(f, f)
points = fu.ravel()[:, None] * t1 + fv.ravel()[:, None] * t2
cover = np.zeros(len(points), dtype=int)
for m in range(-2, 4):
    for n in range(-2, 4):
        for disk in trimer() + m * t1 + n * t2:
            cover += ((points - disk)**2).sum(1) < 1 - 1e-9
assert cover.max() == 1
coverage_rigid = cover.mean()
assert abs(coverage_rigid - np.pi / (2 * ROOT3)) < 3e-3

# One molecule turned while its neighbours stay fixed
neighbours = np.vstack([trimer() + m * t1 + n * t2
                        for m in range(-2, 3) for n in range(-2, 3)
                        if (m, n) != (0, 0)])


def nearest(turn_degrees):
    d = trimer(np.radians(turn_degrees))[:, None] - neighbours[None]
    return np.linalg.norm(d, axis=-1).min()


assert abs(nearest(0) - 2) < 1e-9
fits = sum(nearest(t) >= 2 - 1e-9 for t in range(1, 120))
assert fits == 0

# Independent and unison rotation: scan all orientations
deg = np.radians(np.arange(120.0))
pair_contacts = contact_distance(deg[:, None], deg[None, :])
free_spacing = pair_contacts.max()
assert abs(free_spacing - 2 * R) < 1e-9
unison_spacing = contact_distance(deg, deg).max()
assert abs(unison_spacing - 4) < 1e-9
free = ROOT3 / 2 * free_spacing**2
unison = ROOT3 / 2 * unison_spacing**2
assert abs(free / rigid - circle_ratio) < 1e-6
assert abs(unison / rigid - 4 / 3) < 1e-6
assert rigid < np.pi * R**2 < free

# Example inputs: rough sizes for an amido surface species on SiO2
r_nm, temperature, site_density = 0.25, 523.0, 3.0
unit = r_nm**2

# Random adsorption, with and without discrete anchor sites
side, attempts, seeds = 100.0, 600000, (11, 12, 13)
n_circle, n_trimer, n_sites = [], [], []
for seed in seeds:
    rng = np.random.default_rng(seed)
    n_circle.append(len(adsorb(rng, side, attempts, 1, 0.0, R)))
    layer = adsorb(rng, side, attempts, 3, ARM, 1.0)
    tree = cKDTree(layer, boxsize=side)
    assert len(tree.query_pairs(2 - 1e-8)) == 0
    n_trimer.append(len(layer) / 3)
    number = int(round(site_density * unit * side**2))
    sites = rng.random((number, 2)) * side
    n_sites.append(len(adsorb(rng, side, 200000, 3, ARM, 1.0, sites)) / 3)
box_nm2 = side**2 * unit
rsa_circle, rsa_trimer, rsa_sites = [np.mean(n) / box_nm2 for n in
                                     (n_circle, n_trimer, n_sites)]
spread = np.std(n_trimer, ddof=1) / box_nm2
cov_circle = rsa_circle * np.pi * R**2 * unit
cov_trimer = rsa_trimer * 3 * np.pi * unit
# Tolerance covers the finite box and the slow approach to jamming
assert abs(cov_circle - 0.547) < 0.03
assert rsa_trimer > 1.2 * rsa_circle
assert rsa_trimer < 1 / (free * unit)
assert rsa_sites < rsa_trimer

# Interpenetrating ligands: centres 10 percent closer than touching
close = 1.8
rigid_close = smallest_lattice_cell(close)
free_close = 2 * ROOT3 * (1 + close / ROOT3)**2
assert rigid_close < rigid and free_close > 1.3 * rigid_close

# Libration: lattice expansion that frees one molecule within a small window
half_window = 2.5
turns = np.radians(np.linspace(-half_window, half_window, 101))
directions = np.radians(np.arange(30.0, 390.0, 60.0))
needed = max(contact_distance(np.pi / 2 + turns - g, np.pi / 2 - g).max()
             for g in directions)
libration_area = (needed / np.linalg.norm(t1))**2 - 1
assert 0 < libration_area < free / rigid - 1
kT = boltzmann * temperature / charge
locking = kT * np.log(120 / (2 * half_window))

print(f"Ligand disk radius r: {r_nm:.2f} nm")
print(f"Swept radius R: {R:.4f} r = {R*r_nm:.4f} nm")
print(f"Summed ligand area: {3*np.pi*unit:.4f} nm^2")
print(f"Swept circle area: {np.pi*R**2*unit:.4f} nm^2")
print(f"Circle area / summed ligand area: {circle_ratio:.4f}")
print(f"Rigid layer, area per molecule: {rigid:.4f} r^2 = {rigid*unit:.4f} nm^2")
print(f"Rigid layer, disk coverage by point counting: {coverage_rigid:.4f}")
print(f"Turned orientations that fit in rigid layer: {fits} of 119")
print(f"Closest contact of two centres, scan: {pair_contacts.min():.2f} r")
print(f"Spacing for independent rotation: {free_spacing:.4f} r")
print(f"Spacing for unison rotation: {unison_spacing:.4f} r")
print(f"Independent rotation, area: {free:.4f} r^2 = {free*unit:.4f} nm^2")
print(f"Unison rotation, area: {unison:.4f} r^2 = {unison*unit:.4f} nm^2")
print(f"Independent / rigid area: {free/rigid:.4f}")
print(f"Unison / rigid area: {unison/rigid:.4f}")
print(f"Density, rigid layer: {1/(rigid*unit):.3f} nm^-2")
print(f"Density, unison rotation: {1/(unison*unit):.3f} nm^-2")
print(f"Density, independent rotation: {1/(free*unit):.3f} nm^-2")
print(f"Disk coverage, independent rotation: {3*np.pi/free:.4f}")
print(f"Random adsorption box side: {side*r_nm:.1f} nm")
print(f"Landing attempts per run: {attempts}, runs: {len(seeds)}")
print(f"Random circles, coverage by circles: {cov_circle:.3f}")
print(f"Random trimers, coverage by ligand disks: {cov_trimer:.3f}")
print(f"Random circles, density: {rsa_circle:.3f} nm^-2")
print(f"Random trimers, density: {rsa_trimer:.3f} nm^-2")
print(f"Random trimers, spread between runs: {spread:.3f} nm^-2")
print(f"Random trimers / random circles, density: {rsa_trimer/rsa_circle:.2f}")
print(f"Random trimers / rigid layer, density: {rsa_trimer*rigid*unit:.2f}")
print(f"Anchor site density (rough input): {site_density:.1f} nm^-2")
print(f"Random trimers on random sites, density: {rsa_sites:.3f} nm^-2")
print(f"Ligand spacing in overlap case: {close*r_nm:.3f} nm")
print(f"Overlap case, rigid area found: {rigid_close*unit:.4f} nm^2")
print(f"Overlap case, independent rotation area: {free_close*unit:.4f} nm^2")
print(f"Overlap case, independent / rigid area: {free_close/rigid_close:.3f}")
print(f"Libration half-window: {half_window:.1f} degrees")
print(f"Extra area for this libration: {100*libration_area:.1f} percent")
print(f"Temperature: {temperature:.0f} K, kT: {kT:.4f} eV")
print(f"Free-energy cost of orientation window: {locking:.3f} eV")
print("done: every assertion held")
```

It prints:

```
Ligand disk radius r: 0.25 nm
Swept radius R: 2.1547 r = 0.5387 nm
Summed ligand area: 0.5890 nm^2
Swept circle area: 0.9116 nm^2
Circle area / summed ligand area: 1.5476
Rigid layer, area per molecule: 10.3923 r^2 = 0.6495 nm^2
Rigid layer, disk coverage by point counting: 0.9067
Turned orientations that fit in rigid layer: 0 of 119
Closest contact of two centres, scan: 3.06 r
Spacing for independent rotation: 4.3094 r
Spacing for unison rotation: 4.0000 r
Independent rotation, area: 16.0829 r^2 = 1.0052 nm^2
Unison rotation, area: 13.8564 r^2 = 0.8660 nm^2
Independent / rigid area: 1.5476
Unison / rigid area: 1.3333
Density, rigid layer: 1.540 nm^-2
Density, unison rotation: 1.155 nm^-2
Density, independent rotation: 0.995 nm^-2
Disk coverage, independent rotation: 0.5860
Random adsorption box side: 25.0 nm
Landing attempts per run: 600000, runs: 3
Random circles, coverage by circles: 0.544
Random trimers, coverage by ligand disks: 0.500
Random circles, density: 0.596 nm^-2
Random trimers, density: 0.849 nm^-2
Random trimers, spread between runs: 0.015 nm^-2
Random trimers / random circles, density: 1.42
Random trimers / rigid layer, density: 0.55
Anchor site density (rough input): 3.0 nm^-2
Random trimers on random sites, density: 0.659 nm^-2
Ligand spacing in overlap case: 0.450 nm
Overlap case, rigid area found: 0.6056 nm^2
Overlap case, independent rotation area: 0.9003 nm^2
Overlap case, independent / rigid area: 1.487
Libration half-window: 2.5 degrees
Extra area for this libration: 3.4 percent
Temperature: 523 K, kT: 0.0451 eV
Free-energy cost of orientation window: 0.143 eV
done: every assertion held
```
